Cancellation of cubic distortion in a push-pull depletion modulator

The phase of a depletion phase shifter with an abrupt junction varies as k√(V₀ + v), where V₀ is the reverse bias plus the built-in voltage, v is the signal and k is a constant of the device. Let a Mach-Zehnder modulator be held at quadrature, with +v on one arm and −v on the other. Under the premises below its output contains no even powers of v, and the cubic term vanishes when

  k√V₀ = √3/2 rad.

1. Premises and conventions

Junction voltages are counted positive in the reverse direction, q is the elementary charge, and phases are in radians. Light of vacuum wavelength λ propagates along z with the factor exp(2πi n_eff z/λ), so a larger mode index n_eff gives a larger phase.

P1. Junction. Both arms contain the same abrupt p-n junction over a length L. The acceptor density N_A and the donor density N_D are uniform and fully ionised, the static permittivity is ε, and the built-in voltage V_bi is a positive constant. The junction is treated in one dimension, along the lateral coordinate y, in the depletion approximation: the depletion layer holds no free carriers, and the material outside it is neutral. The doped regions are wide enough to contain the layer at every voltage applied.

P2. Optical response. Electron and hole densities n_e and n_h change the local refractive index by δn = −σ_e n_e − σ_h n_h, with positive constants σ_e and σ_h. The mode index responds linearly, δn_eff = ∫ g(y) δn(y) dy. The weight g, an inverse length, is constant over the region that the depletion layer can occupy.

P3. Drive. The voltages across the two junctions themselves are V_R + v(t) and V_R − v(t), where V_R is the reverse bias. The depletion edges follow these voltages without delay, and each slice of light meets a single value of v along the whole arm. The signal obeys |v| ≤ V_R, so neither junction is forward biased.

P4. Interferometer. The splitter and the combiner divide power equally. Both arms have the same power transmission T₀, independent of voltage. The detector current is proportional to the optical power.

P5. Quadrature. A static phase θ, independent of the signal, is added in arm 2 and set to θ = π/2.

Section 7 relaxes P5, and section 8 relaxes the constant loss of P4.

2. Charge removed from the junction

Put the junction plane at y = 0, with the p side at y < 0. The depletion layer reaches a depth d_p into the p side and d_n into the n side. The electric field vanishes in the neutral material on both sides, so by Gauss's law the layer carries no net charge:

  N_A d_p = N_D d_n = Q.

Here Q is the number of holes removed per unit junction area, and equally the number of electrons removed.

Gauss's law also fixes the field inside the layer. Its magnitude rises linearly from zero at y = −d_p to qQ/ε at y = 0, and falls linearly to zero at y = d_n. The base of this triangle is the depletion width

  W = d_p + d_n = Q/N_r,  with N_r = N_A N_D/(N_A + N_D).

The total potential drop U, which is the applied reverse voltage plus V_bi, is the area of the triangle:

  U = (1/2)(qQ/ε)W = qQ²/(2εN_r).

Solving for Q gives

  Q(U) = √(2εN_r U/q).  (1)

3. Phase of one arm

Take as reference a waveguide with no depletion layer, and call its mode index n_c. By P2, removing the electrons raises the local index by σ_e N_D over the depth d_n, and removing the holes raises it by σ_h N_A over the depth d_p. Since g is constant over both depths,

  n_eff = n_c + g(σ_e N_D d_n + σ_h N_A d_p) = n_c + gσQ,

where σ = σ_e + σ_h. The phase accumulated over the length L is 2πL n_eff/λ. The part that comes from n_c is constant and common to both arms, so it drops out of the output power. With equation (1) the remaining part is

  φ(U) = (2πL/λ) gσ Q(U) = k√U,

  k = (2πL/λ) gσ √(2εN_r/q).  (2)

Define the total static voltage, the normalised signal and the static depletion phase by

  V₀ = V_R + V_bi,  x = v/V₀,  φ₀ = k√V₀.

By P3 the two arm phases are then

  φ₁ = φ₀√(1 + x),  φ₂ = φ₀√(1 − x).  (3)

P3 also gives |x| ≤ V_R/V₀ < 1. The square roots in equation (3) are analytic for |x| < 1, so the power series used below converge for every allowed signal.

4. The interferometer and the even orders

The splitter and the combiner each contribute a factor 1/√2 to the field along either path. For unit input field the output field is

  E = (√T₀/2)[exp(iφ₁) + exp(iφ₂ + iθ)].

Multiplying by the complex conjugate gives the power transmission

  T = (T₀/2)[1 + cos(Δφ − θ)],  (4)

where the phase difference between the arms is

  Δφ = φ₁ − φ₂ = φ₀[√(1 + x) − √(1 − x)].  (5)

At θ = π/2 the cosine becomes sin Δφ. The normalised output signal S = (2/T₀)T − 1, which by P4 is proportional to the change in detector current, is therefore

  S(x) = sin{φ₀[√(1 + x) − √(1 − x)]}.  (6)

Reversing the sign of x exchanges the two square roots and so reverses the sign of Δφ. The sine is odd, so S(−x) = −S(x). Every even power of x is thus absent from S, whatever the value of φ₀.

5. The cubic term and its null

The binomial series of the square root is

  √(1 + x) = 1 + x/2 − x²/8 + x³/16 − 5x⁴/128 + 7x⁵/256 + O(x⁶).

Subtracting the same series with x replaced by −x removes the even terms and doubles the odd ones:

  Δφ = φ₀[x + x³/8 + 7x⁵/128] + O(x⁷).  (7)

The sine has the series sin Δφ = Δφ − Δφ³/6 + Δφ⁵/120 + O(Δφ⁷). To fifth order in x, the powers it needs follow from equation (7):

  Δφ³ = φ₀³[x³ + 3x⁵/8] + O(x⁷),

  Δφ⁵ = φ₀⁵x⁵ + O(x⁷).

Collecting equal powers of x gives S = a₁x + a₃x³ + a₅x⁵ + O(x⁷), with

  a₁ = φ₀,
  a₃ = φ₀/8 − φ₀³/6,
  a₅ = 7φ₀/128 − φ₀³/16 + φ₀⁵/120.  (8)

The two parts of a₃ have opposite signs. The part φ₀/8 comes from the junctions, whose phase difference grows faster than linearly with the signal. The part −φ₀³/6 comes from the sine, which grows more slowly than linearly. They also scale with different powers of φ₀, so a choice of φ₀ can balance them. Written as a₃ = φ₀(3 − 4φ₀²)/24, the coefficient has one positive root:

  φ₀ = k√V₀ = √3/2 rad ≈ 0.866 rad.  (9)

This is the cancellation condition. For smaller φ₀ the junction term dominates and a₃ is positive. For larger φ₀ the sine dominates and a₃ is negative.

At the null φ₀² = 3/4, and equation (8) gives

  a₅/a₁ = 7/128 − 3/64 + 3/640 = 1/80.

The response at the null is therefore

  S = (√3/2)[x + x⁵/80] + O(x⁷).  (10)

Condition (9) can be met through the bias or through the doping. For a given device, and hence a given k, the total voltage at the null is

  V_null = 3/(4k²).  (11)

The corresponding reverse bias is V_null − V_bi, which is positive if k²V_bi < 3/4. For a given length and bias, inserting equation (2) into k²V₀ = 3/4 gives the doping

  N_r = 3qλ²/(32π²εg²σ²L²V₀).  (12)

The condition also fixes the ratio of the half-wave voltage to V₀. Define the small-signal half-wave voltage V_π as the value of v at which the linear term of Δφ, namely φ₀v/V₀, equals π. Then V_π = πV₀/φ₀, and at the null

  V_π = 2πV₀/√3.  (13)

Two devices that satisfy these premises and sit at the null with the same V₀ therefore have the same V_π, whatever their lengths and dopings.

6. Two-tone intermodulation

Let the signal consist of two tones, each of amplitude v₁:

  x = m(cos α + cos β),  α = ω₁t,  β = ω₂t,  m = v₁/V₀.

P3 requires 2v₁ ≤ V_R. A power xⁿ produces lines at the frequencies jω₁ + lω₂, with integers j and l and with order |j| + |l| at most n. Choose the tones so that no other combination of order five or lower coincides with ω₁ or with 2ω₁ − ω₂.

The line at ω₁ has the amplitude F₁ = a₁m + O(m³). To find the line at 2ω₁ − ω₂, use

  cos²α = (1 + cos 2α)/2,
  cos³β = (3 cos β + cos 3β)/4,
  cos⁴α = (3 + 4 cos 2α + cos 4α)/8,
  cos 2α cos β = [cos(2α − β) + cos(2α + β)]/2.

In (cos α + cos β)³, the term 3 cos²α cos β supplies cos(2α − β) with the weight 3 × (1/2) × (1/2) = 3/4. In (cos α + cos β)⁵ two terms supply it. The term 5 cos⁴α cos β has the weight 5 × (1/2) × (1/2) = 5/4, and the term 10 cos²α cos³β has the weight 10 × (1/2) × (3/4) × (1/2) = 15/8. These add to 25/8, so the intermodulation amplitude is

  F₃ = (3/4)a₃m³ + (25/8)a₅m⁵ + O(m⁷).

Define the intermodulation ratio r = F₃/F₁. Electrical power goes as the square of the detector current, so the level of this line relative to the tone is 20 log₁₀|r| in decibels. For general φ₀, equation (8) gives

  r = (3 − 4φ₀²)m²/32 + O(m⁴).  (14)

At the null the m² term vanishes, and equation (10) gives

  r = (25/8)(1/80)m⁴ + O(m⁶) = (5/128)m⁴ + O(m⁶).  (15)

The line at 2ω₁ − ω₂ thus survives at the null, fed by the fifth and higher powers of x. To leading order, halving the drive divides |r| by 16 at the null and by 4 away from it.

As a reference, take an interferometer whose phase difference is linear in the signal with the same slope, Δφ = φ₀x. It has the same a₁ and the same V_π, but its cubic coefficient is −φ₀³/6, which has no positive root. Its intermodulation ratio is

  r_lin = −φ₀²m²/8 + O(m⁴).  (16)

7. Departures from the operating point

First let the bias differ from the null value. Divide a₃ by the cubic coefficient of the linear reference with the same slope, and use φ₀² = k²V₀ together with equation (11):

  a₃/(−φ₀³/6) = 1 − 3/(4φ₀²) = 1 − V_null/V₀.

For a chosen fraction η between 0 and 1, the magnitude of this ratio is below η when V_null/V₀ lies between 1 − η and 1 + η. The bias window is therefore

  V_null/(1 + η) < V₀ < V_null/(1 − η).  (17)

Next let the static phase miss quadrature by δ, so that θ = π/2 − δ with |δ| < π/2. Equation (4) then gives

  S = sin(Δφ + δ) = cos δ sin Δφ + sin δ cos Δφ.

The first term is odd in x, and it is equation (6) multiplied by cos δ. All odd coefficients are scaled by this common factor, so the cubic null stays at φ₀ = √3/2. The second term is even in x. Since cos Δφ = 1 − φ₀²x²/2 + O(x⁴), it adds an offset sin δ and a quadratic term with the coefficient −(φ₀²/2) sin δ. A quadrature error thus restores even orders without moving the cubic null.

8. Voltage-dependent absorption

Return to θ = π/2, and let the carriers absorb light with the local power absorption coefficient κ_e n_e + κ_h n_h. Take the cross sections κ_e and κ_h as constants, with sum κ, and let the mode sample the absorption with the same weight g as the index. T₀ now denotes the arm transmission at v = 0.

The argument of section 3 shows that depletion lowers the modal absorption coefficient by gκQ. A change ΔQ therefore multiplies the field amplitude by exp(gκLΔQ/2), while it shifts the phase by (2πL/λ)gσΔQ. The ratio of that exponent to the phase shift is the constant

  ρ = κλ/(4πσ).  (18)

Relative to their values at v = 0, the field amplitudes in the two arms are

  u₁ = exp{ρφ₀[√(1 + x) − 1]},  u₂ = exp{ρφ₀[√(1 − x) − 1]}.

With these factors in the output field, the transmission is T = (T₀/4)[u₁² + u₂² + 2u₁u₂ sin Δφ]. Because u₁/u₂ = exp(ρΔφ), this can be written

  T = (T₀/2)u₁u₂[cosh(ρΔφ) + sin Δφ].

The binomial series gives u₁u₂ = 1 − ρφ₀x²/4 + O(x⁴), and equation (7) gives cosh(ρΔφ) = 1 + ρ²φ₀²x²/2 + O(x⁴). Multiplying out yields S = φ₀x + b₂x² + b₃x³ + O(x⁴), with

  b₂ = ρφ₀(2ρφ₀ − 1)/4,
  b₃ = φ₀/8 − φ₀³/6 − ρφ₀²/4.  (19)

Setting b₃ = 0 gives the quadratic equation 4φ₀² + 6ρφ₀ − 3 = 0, whose positive root is

  φ₀ = [√(12 + 9ρ²) − 3ρ]/4.  (20)

For ρ = 0 this is equation (9). For ρ > 0 the quadratic equation gives 4φ₀² < 3, so the cubic null persists at a smaller phase. It also gives 2ρφ₀ − 1 = −4φ₀²/3, so the quadratic coefficient at this null is b₂ = −ρφ₀³/3, which is negative for every ρ > 0.

9. Numerical illustration

Consider a model of a heavily doped silicon modulator with L = 1.5 mm, reverse bias V_R = 1 V and wavelength λ = 1550 nm. The doping is symmetric, N_A = N_D = N, so N_r = N/2. The relative static permittivity of silicon is 11.7 (compiled value, Ioffe Institute). The following are assumed parameters of the model, taken as independent of doping, and the results that rest on them are the model's:

  built-in voltage V_bi = 1 V
  electron index coefficient σ_e = 1 × 10⁻²¹ cm³
  hole index coefficient σ_h = 2 × 10⁻²¹ cm³
  optical weight g = 1 × 10⁴ cm⁻¹
  summed absorption cross section κ = 1.5 × 10⁻¹⁷ cm²

Start with constant loss, as in P4. The total static voltage is V₀ = 2 V, and equation (12) places the null at the doping

  N = 1.74 × 10¹⁸ cm⁻³.

At this doping equation (1) gives Q = 4.75 × 10¹² cm⁻² and a depletion width W = 54.5 nm. Equation (2) returns φ₀ = 0.866 rad, and equation (13) gives V_π = 7.26 V. By equation (17) with η = 0.1, the cubic coefficient stays below that fraction of the linear reference in magnitude for reverse biases between 0.818 V and 1.22 V.

For comparison, raise the doping to N = 2.0 × 10¹⁸ cm⁻³ at the same length and bias. The phase becomes φ₀ = 0.928 rad, which is above the null value. Equation (11) shows that this device reaches its null when the reverse bias is lowered to 0.743 V.

Now apply two tones of amplitude v₁ = 0.2 V at V_R = 1 V, so that m = 0.10 and the condition 2v₁ ≤ V_R holds. Take the tones as harmonics of a base frequency ω₀, with ω₁ = 4ω₀ and ω₂ = 5ω₀, which puts the intermodulation line at 3ω₀ and satisfies the choice made in section 6. With τ = ω₀t the output is even and periodic in τ, so the amplitude of the line at jω₀ is the Fourier integral

  (2/π) ∫ S(m cos 4τ + m cos 5τ) cos jτ dτ,  taken from τ = 0 to π.

Here j = 4 gives F₁ and j = 3 gives F₃. The table lists 20 log₁₀|r| from the leading-order formulas and from this integral of the unexpanded response.

  Case | φ₀ (rad) | Leading order (dB) | Fourier integral (dB)
  Doping at the null, equation (15) | 0.866 | -108.2 | -107.9
  Raised doping, equation (14) | 0.928 | -77.2 | -77.3
  Linear reference, equation (16) | 0.866 | -60.6 | -60.5

At this drive the modulator at the null has an intermodulation level 47.4 dB below that of the linear reference with the same V_π.

With the voltage-dependent absorption included, equation (18) gives ρ = 0.0617. Equation (20) moves the cubic null to φ₀ = 0.821 rad, where equation (19) leaves the quadratic coefficient b₂ = −0.0114. Since φ₀² is proportional to N at fixed length and bias, the absorbing model modulator cancels its cubic distortion at N = 1.57 × 10¹⁸ cm⁻³.